# Decay of flux in a deep hole at small sticking probability: a numerical check

```python
"""
Result under test: in free molecular flow in a deep circular hole of diameter d,
with cosine re-emission and small constant sticking probability s, the wall flux
and the net axial flow decay over the length d/sqrt(3 s).
Symbols: x = axial jump of one flight, z = depth, J = wall flux divided by the
flux entering the mouth. Lengths are in hole diameters unless a unit is named.
The full integral equation for J is solved without a diffusion approximation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_toeplitz


def decay_formula(s):
    return 1.0 / np.sqrt(3.0 * s)


def jump_survival(x):
    """Probability that a flight from the wall goes more than x in one direction."""
    root = np.sqrt(x * x + 1.0)
    return 0.5 / (root * (root + x) ** 2)


def survival_integral(x):
    """Integral of jump_survival from x to infinity, in a stable form."""
    return 0.25 / (np.sqrt(x * x + 1.0) + x) ** 2


def solve_wall_flux(s, length, step=0.05, longest_flight=None):
    """Cell-averaged wall flux for a unit flux entering at z = 0; far end open."""
    count = int(round(length / step))
    edge = np.arange(count) * step
    g = survival_integral
    exchange = (g(np.abs(edge - step)) - 2 * g(edge) + g(edge + step)) / step
    exchange[0] = 1 - 2 * (g(0.0) - g(step)) / step
    source = (g(edge) - g(edge + step)) / step
    if longest_flight is not None:
        exchange[edge > longest_flight] = 0.0
        source[edge > longest_flight] = 0.0
    column = -(1 - s) * exchange
    column[0] += 1.0
    return edge + step / 2, solve_toeplitz(column, source)


def fit_decay(z, values, scale):
    """Decay length and amplitude fitted between 1 and 4 expected lengths."""
    use = (z > scale) & (z < 4 * scale)
    slope, intercept = np.polyfit(z[use], np.log(values[use]), 1)
    return -1 / slope, np.exp(intercept)


# Flight geometry: trace cosine-distributed rays through a cylinder in 3D.
rng = np.random.default_rng(12)
rays = 400000
normal_part = np.sqrt(rng.random(rays))
side_part = np.sqrt(1 - normal_part**2)
angle = 2 * np.pi * rng.random(rays)
direction = np.array([normal_part, side_part * np.cos(angle),
                      side_part * np.sin(angle)])
start = np.array([-0.5, 0.0])
across = direction[:2]
path = -2 * (start @ across) / np.sum(across**2, axis=0)
jump = path * direction[2]
mean_path = path.mean()
assert abs(mean_path - 1) < 0.006
for distance in (0.2, 0.5, 2.0):
    assert abs(np.mean(jump > distance) - jump_survival(distance)) < 0.004

# Second moment from the jump distribution, compared with the angular result.
second_moment = 4 * quad(lambda x: x * jump_survival(x), 0, np.inf)[0]
assert abs(second_moment - 2 / 3) < 1e-6

# Power laws of long flights: direct mouth flux and jump density.
far = 200.0
density_far = (jump_survival(far - 0.5) - jump_survival(far + 0.5))
assert abs(jump_survival(far) * 8 * far**3 - 1) < 0.001
assert abs(density_far * 8 * far**4 / 3 - 1) < 0.001

# Mean inverse speed of molecules leaving a wall times the mean gas speed.
inverse_speed = quad(lambda u: 2 * u**2 * np.exp(-u*u), 0, np.inf)[0]
mean_speed_scaled = quad(lambda u: 4 / np.sqrt(np.pi) * u**3 * np.exp(-u*u),
                         0, np.inf)[0]
assert abs(inverse_speed * mean_speed_scaled - 1) < 1e-8

# Decay lengths from the full integral equation.
fits = {}
for sticking in (0.1, 0.01, 0.001, 0.0001):
    expected = decay_formula(sticking)
    reach = 12 if sticking < 0.0005 else 30
    z, flux = solve_wall_flux(sticking, reach * expected)
    fits[sticking] = fit_decay(z, flux, expected)
    if sticking == 0.001:
        z_main, flux_main = z, flux
s = 0.001
decay = decay_formula(s)
fitted, amplitude = fits[s]
assert abs(fitted / decay - 1) < 0.03
assert abs(fits[0.0001][0] / decay_formula(0.0001) - 1) < 0.015
assert round(decay) == 18

# Net axial flow at depth z equals everything deposited below z.
axial_flow = s * np.cumsum(flux_main[::-1])[::-1]
flow_decay = fit_decay(z_main, axial_flow, decay)[0]
assert abs(flow_decay / decay - 1) < 0.03

# Deep tail, and the same problem without flights longer than two decay lengths.
z_cut, flux_cut = solve_wall_flux(s, 30 * decay, longest_flight=2 * decay)
deep = 15 * decay
exponential_deep = amplitude * np.exp(-deep / fitted)
tail_ratio = np.interp(deep, z_main, flux_main) / exponential_deep
cut_ratio = np.interp(deep, z_cut, flux_cut) / exponential_deep
assert tail_ratio > 5
assert cut_ratio < 2

# Example: alumina from trimethylaluminium, Al(CH3)3; rough process values.
diameter_nm, depth_nm = 100.0, 10000.0
temperature_K = 500.0
precursor_Torr, total_Torr = 0.1, 1.0
molar_mass = 26.982 + 3 * (12.011 + 3 * 1.008)
sites_per_nm2 = 4.0
collision_nm = 0.6
growth_nm, cycles = 0.1, 50
short_dose_ms, long_dose_ms = 1.0, 100.0

mass = molar_mass * const.atomic_mass
thermal = const.k * temperature_K
speed = np.sqrt(8 * thermal / (np.pi * mass))
torr = const.atm / 760
mouth_flux = precursor_Torr * torr / np.sqrt(2 * np.pi * mass * thermal)
rate = s * mouth_flux / (sites_per_nm2 * 1e18)
short_cover = 1 - np.exp(-rate * short_dose_ms * 1e-3)
long_cover = 1 - np.exp(-rate * long_dose_ms * 1e-3)
cover_change = 1 / np.sqrt(1 - short_cover) - 1
free_path_nm = 1e9 * thermal / (np.sqrt(2) * np.pi * (collision_nm * 1e-9)**2
                                * total_Torr * torr)
knudsen = free_path_nm / diameter_nm
collision_change = 1 / np.sqrt(1 + 1 / knudsen) - 1
settling_us = 1e6 * diameter_nm * 1e-9 / (s * speed)
aspect = depth_nm / diameter_nm
bottom_return = np.exp(-2 * (aspect - decay) / decay)
narrowing = 2 * growth_nm * cycles / diameter_nm
assert knudsen > 10
assert settling_us * 1e-3 < 0.01 * short_dose_ms

print(f"Sticking probability s: {s:.3f}")
print(f"Mean flight path, ray tracing: {mean_path:.3f} diameters")
print(f"Mean square axial jump: {second_moment:.5f} diameters^2")
print(f"Decay length, formula: {decay:.2f} diameters")
print(f"Decay length, wall flux from full equation: {fitted:.2f} diameters")
print(f"Decay length, axial flow from full equation: {flow_decay:.2f} diameters")
print(f"Amplitude of fitted exponential at mouth: {amplitude:.3f} of entering flux")
print("Sticking | formula | full equation (diameters) | difference (%)")
for sticking, (length, _) in fits.items():
    formula = decay_formula(sticking)
    print(f"{sticking:.4f} | {formula:.2f} | {length:.2f} | "
          f"{100 * (length / formula - 1):+.2f}")
print("Depth (decay lengths) | wall flux, full equation | fitted exponential")
for multiple in (1, 2, 4, 8, 12, 15):
    place = multiple * decay
    value = np.interp(place, z_main, flux_main)
    print(f"{multiple} | {value:.3e} | {amplitude * np.exp(-place / fitted):.3e}")
print(f"Full flux / exponential at 15 decay lengths: {tail_ratio:.1f}")
print(f"Same ratio without flights over 2 decay lengths: {cut_ratio:.2f}")
print(f"Hole diameter: {diameter_nm:.0f} nm; depth: {depth_nm:.0f} nm")
print(f"Aspect ratio: {aspect:.0f}; depth / decay length: {aspect / decay:.2f}")
print(f"Decay length in example: {decay * diameter_nm:.0f} nm")
print(f"Temperature: {temperature_K:.0f} K; molar mass: {molar_mass:.2f} g/mol")
print(f"Precursor pressure: {precursor_Torr:.1f} Torr; total: {total_Torr:.1f} Torr")
print(f"Mean molecular speed: {speed:.0f} m/s")
print(f"Flux entering mouth: {mouth_flux:.2e} 1/(m^2 s)")
print(f"Rough site density: {sites_per_nm2:.1f} 1/nm^2")
print(f"Mouth coverage after {short_dose_ms:.0f} ms: {100 * short_cover:.1f} %")
print(f"Decay length change if whole hole had that coverage: {100 * cover_change:+.1f} %")
print(f"Mouth coverage after {long_dose_ms:.0f} ms: {100 * long_cover:.1f} %")
print(f"Rough collision diameter: {collision_nm:.1f} nm")
print(f"Gas mean free path (like molecules): {free_path_nm:.0f} nm; Knudsen number: {knudsen:.0f}")
print(f"Decay length change from gas collisions, understated by additive rule: {100 * collision_change:+.2f} %")
print(f"Time scale d/(s v), a fraction of the settling time: {settling_us:.2f} us")
print(f"Bottom return at one decay length, upper bound in diffusion model: {100*bottom_return:.3f} %")
print(f"Rough growth per cycle: {growth_nm:.1f} nm; cycles: {cycles}")
print(f"Narrowing of hole after these cycles: {100 * narrowing:.0f} %")
print(f"Decay length for s/2 and 2s: {decay_formula(s / 2):.1f} and "
      f"{decay_formula(2 * s):.1f} diameters")
print("all tests passed")
```

Printed output:

```
Sticking probability s: 0.001
Mean flight path, ray tracing: 1.000 diameters
Mean square axial jump: 0.66667 diameters^2
Decay length, formula: 18.26 diameters
Decay length, wall flux from full equation: 18.36 diameters
Decay length, axial flow from full equation: 18.60 diameters
Amplitude of fitted exponential at mouth: 0.923 of entering flux
Sticking | formula | full equation (diameters) | difference (%)
0.1000 | 1.83 | 1.91 | +4.61
0.0100 | 5.77 | 5.87 | +1.67
0.0010 | 18.26 | 18.36 | +0.56
0.0001 | 57.74 | 57.85 | +0.20
Depth (decay lengths) | wall flux, full equation | fitted exponential
1 | 3.438e-01 | 3.415e-01
2 | 1.261e-01 | 1.263e-01
4 | 1.740e-02 | 1.729e-02
8 | 3.992e-04 | 3.238e-04
12 | 2.475e-05 | 6.063e-06
15 | 8.657e-06 | 3.069e-07
Full flux / exponential at 15 decay lengths: 28.2
Same ratio without flights over 2 decay lengths: 0.78
Hole diameter: 100 nm; depth: 10000 nm
Aspect ratio: 100; depth / decay length: 5.48
Decay length in example: 1826 nm
Temperature: 500 K; molar mass: 72.09 g/mol
Precursor pressure: 0.1 Torr; total: 1.0 Torr
Mean molecular speed: 383 m/s
Flux entering mouth: 1.85e+23 1/(m^2 s)
Rough site density: 4.0 1/nm^2
Mouth coverage after 1 ms: 4.5 %
Decay length change if whole hole had that coverage: +2.3 %
Mouth coverage after 100 ms: 99.0 %
Rough collision diameter: 0.6 nm
Gas mean free path (like molecules): 32373 nm; Knudsen number: 324
Decay length change from gas collisions, understated by additive rule: -0.15 %
Time scale d/(s v), a fraction of the settling time: 0.26 us
Bottom return at one decay length, upper bound in diffusion model: 0.013 %
Rough growth per cycle: 0.1 nm; cycles: 50
Narrowing of hole after these cycles: 10 %
Decay length for s/2 and 2s: 25.8 and 12.9 diameters
all tests passed
```
